# Sixth-power width law for roughness-limited mobility in a square well

A transport model whose roughness mobility does not depend on channel thickness can fail badly when a thin channel is thinned further. In the ideal well treated here, and to first order in the wall displacement, a roughness mobility calibrated at 4 nm and reused at 2 nm is too high by a factor $2^6=64$. The opposite error is to apply the sixth power where its conditions do not hold. For the GaN example below, finite barriers and electrostatics bring the local exponent down to about four.

## Result and conditions

Electrons occupy the lowest subband of an infinite square well of width $L$. Their mass is $m_z$ across the well and $m$ along it, and $e>0$. The sheet density $n$ is held fixed. The width fluctuates by $\Delta(\mathbf r)$, with zero mean, rms value $\Delta_0\ll L$ and a power spectrum $S(q)$ that does not change with $L$. At zero temperature and in the Born approximation,

$$
\mu=\frac{2e\,m_z^2L^6}{\pi^3\hbar\,m^2J},\qquad
J=\int_0^{2\pi}d\theta\,(1-\cos\theta)\frac{S(q)}{\epsilon(q)^2},\qquad q=2k_F\sin\frac{\theta}{2}. \tag{1}
$$

Two spin states fill a disc of radius $k_F$, so $n=2\pi k_F^2/(2\pi)^2$ and $k_F=\sqrt{2\pi n}$.

The sixth power follows from (1) if $J$ does not depend on $L$. That is so without screening, $\epsilon=1$, and also when the electrons screen as an ideal sheet of zero thickness. For a cloud of finite thickness, $L^6$ is approached when $k_FL\to0$ or when screening is weak.

## Matrix element of a rough wall

The clean well, $0<z<L$, has

$$
\phi(z)=\sqrt{\frac2L}\sin\frac{\pi z}{L},\qquad E_1=\frac{\pi^2\hbar^2}{2m_zL^2}.
$$

The full states are $\psi_{\mathbf k}=\phi(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A$ for area $A$, with energy $E_{\mathbf k}=E_1+\hbar^2k^2/2m$.

Move the upper wall to $L+\Delta(\mathbf r)$. An infinite wall cannot be treated as a small added potential, but its boundary condition can be expanded. Scattering from a static wall is elastic, so the perturbed state has energy $E=E_{\mathbf k}$. Write it as $\psi_{\mathbf k}+\psi_1$. It vanishes on the displaced wall, and $\psi_{\mathbf k}$ vanishes at $z=L$, so to first order

$$
\psi_1(\mathbf r,L)=-\Delta(\mathbf r)\,\phi'(L)\,\frac{e^{i\mathbf k\cdot\mathbf r}}{\sqrt A}.
$$

Inside the flat slab $\psi_1$ obeys $H_0\psi_1=E\psi_1$. Let $c=\langle\psi_{\mathbf k'}|\psi_1\rangle$. Integrating the kinetic energy by parts leaves a surface term at $z=L$; the side surfaces cancel for periodic in-plane boundaries:

$$
(E-E_{\mathbf k'})c=\int\left(\psi^*_{\mathbf k'}H_0\psi_1-\psi_1H_0\psi^*_{\mathbf k'}\right)d^3r
=\frac{\hbar^2}{2m_z}\int d^2r\;\psi_1\,\partial_z\psi^*_{\mathbf k'}\Big|_{z=L}.
$$

The other surface term is absent because $\psi_{\mathbf k'}(L)=0$. Inserting $\psi_1(L)$ gives

$$
(E-E_{\mathbf k'})c=M,\qquad
M=-\frac{\hbar^2}{2m_z}\phi'(L)^2\frac{\Delta_{\mathbf q}}{A},\qquad
\Delta_{\mathbf q}=\int d^2r\,\Delta(\mathbf r)e^{-i\mathbf q\cdot\mathbf r},
$$

with $\mathbf q=\mathbf k'-\mathbf k$. First-order scattering from an ordinary potential obeys the same equation with its matrix element on the right, so $M$ is the matrix element to use in the golden rule. Since $\phi'(L)^2=2\pi^2/L^3$,

$$
|M|=V'\frac{|\Delta_{\mathbf q}|}{A},\qquad
V'=\frac{\pi^2\hbar^2}{m_zL^3}=\left|\frac{dE_1}{dL}\right|. \tag{2}
$$

The last equality says that roughness acts as a local shift of the confinement energy. The derivation did not require $\Delta$ to vary slowly on the scale of $L$, but the first-order expansion does require a small wall slope. For a cosine wall of amplitude $a$ and wavevector $Q$ the result is off by 2 to 3 % at $Qa=0.4$.

If the lower wall moves to $z=\Delta_b(\mathbf r)$, its outward normal is reversed and its contribution has the opposite sign. The quantity $\Delta$ in (2) is then the upper displacement minus the lower one. Parallel meandering of both walls cancels at first order. For two independent walls, the two power spectra add.

Equation (2) was tested by solving the two-dimensional problem with a wall at $L+a\cos Qx$, for $L=3$ nm and $a=0.005$ nm. The cosine has Fourier components $a/2$, which couple the degenerate states $\pm Q/2$ and split them by $2(V'a/2)=V'a$. For $Q=k_F$ and $2k_F$, and for in-plane masses of 0.2 and 0.3 free-electron masses, the computed splitting agreed with $V'a$ to within 0.003 %.

## Roughness and screening

For statistically uniform roughness, $\langle|\Delta_{\mathbf q}|^2\rangle=A\,S(q)$, where $S$ is the Fourier transform of the autocorrelation. For $\Delta_0^2e^{-r^2/\Lambda^2}$ the transform is a product of two one-dimensional Gaussian integrals, each equal to $\sqrt\pi\,\Lambda e^{-q_i^2\Lambda^2/4}$, so

$$
S(q)=\pi\Delta_0^2\Lambda^2e^{-q^2\Lambda^2/4}. \tag{3}
$$

The electrons screen the energy shift. A total potential energy $U$ induces the density $-\Pi U$, and a density wave in a thin sheet produces the potential energy $e^2/(2\epsilon_0\epsilon_rq)$ per unit density. Hence $U=U_{\rm bare}-e^2\Pi U/(2\epsilon_0\epsilon_rq)$, and

$$
\epsilon(q)=\frac{U_{\rm bare}}{U}=1+\frac{e^2\Pi(q)}{2\epsilon_0\epsilon_rq}.
$$

The static response of independent electrons is

$$
\Pi=2\int\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}
=\frac{2m}{\pi^2\hbar^2}\int_0^{k_F}k\,dk\;\mathrm P\!\!\int_0^{2\pi}\frac{d\theta}{q^2+2kq\cos\theta}.
$$

The two occupation terms become equal after $\mathbf k\to-\mathbf k-\mathbf q$, which supplies a factor of two. With $t=\tan(\theta/2)$, the angular integral becomes

$$
\mathrm P\!\!\int_{-\infty}^{\infty}\frac{2\,dt}{(q^2+2kq)+(q^2-2kq)t^2}.
$$

For $k<q/2$ it equals $2\pi/(q\sqrt{q^2-4k^2})$. For $k>q/2$ its principal value is zero, because the antiderivative is a logarithm that vanishes at both ends and diverges equally on the two sides of each pole. When $q\le2k_F$, which covers all elastic scattering at the Fermi energy,

$$
\Pi=\frac{4m}{\pi\hbar^2q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}=\frac{4m}{\pi\hbar^2q}\,\frac q4=\frac{m}{\pi\hbar^2}.
$$

The ideal sheet therefore has

$$
\epsilon(q)=1+\frac{q_s}{q},\qquad q_s=\frac{me^2}{2\pi\epsilon_0\epsilon_r\hbar^2}, \tag{4}
$$

which contains no $L$.

## From scattering rate to mobility

A weak field adds to the distribution a part proportional to the cosine of the angle between $\mathbf k$ and the field. Elastic scattering through $\theta$ multiplies this part by $\cos\theta$; the accompanying sine term cancels between $+\theta$ and $-\theta$. The loss rate therefore carries the weight $1-\cos\theta$:

$$
\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\frac{V'^2S(q)}{A\,\epsilon(q)^2}(1-\cos\theta)\,\delta(E_{\mathbf k'}-E_{\mathbf k}).
$$

Spin is conserved, so final states carry no spin factor. Replace the sum by $A\int k'dk'd\theta/(2\pi)^2$ and use $k'dk'=(m/\hbar^2)dE'$:

$$
\frac1\tau=\frac{2\pi}{\hbar}\,\frac{m}{\hbar^2}\,\frac{V'^2J}{4\pi^2}=\frac{mV'^2J}{2\pi\hbar^3}. \tag{5}
$$

Then

$$
\mu=\frac{e\tau}{m}=\frac{2\pi e\hbar^3}{m^2J}\,\frac1{V'^2}
=\frac{2\pi e\hbar^3}{m^2J}\,\frac{m_z^2L^6}{\pi^4\hbar^4},
$$

which is (1). The wall slope falls as $L^{-3}$ and enters the rate squared. Fixed density matters because $J$ depends on $k_F$: if $n$ changes with $L$, $J$ must be recalculated.

**Unscreened limits.** With $\epsilon=1$ and (3), use $q^2=2k_F^2(1-\cos\theta)$ and define $b=k_F^2\Lambda^2/2$. The integral representations of the modified Bessel functions give

$$
J=\pi\Delta_0^2\Lambda^2e^{-b}\int_0^{2\pi}(1-\cos\theta)e^{b\cos\theta}d\theta
=2\pi^2\Delta_0^2\Lambda^2e^{-b}[I_0(b)-I_1(b)].
$$

For $b\ll1$, $J\to2\pi^2\Delta_0^2\Lambda^2$ and the mobility is independent of density. For $b\gg1$, $I_0-I_1\simeq e^b/(2b\sqrt{2\pi b})$, so $J\simeq2\pi^{3/2}\Delta_0^2/(k_F^3\Lambda)$ and $\mu\propto n^{3/2}\Lambda$. Both limits retain $L^6$.

**Finite temperature.** The current weights each energy by $v^2(-\partial f/\partial E)$, and the density of states is constant. With $E$ measured from the subband edge,

$$
\mu=\frac em\,\frac{\int\tau(E)\,E\,(-\partial f/\partial E)\,dE}{\int E\,(-\partial f/\partial E)\,dE}.
$$

At fixed $n$ and temperature, the occupation and the ideal-sheet screening do not depend on $L$. Every $\tau(E)$ carries the same factor $L^6$, which leaves the average unchanged in form.

## Worked example

Take a nonpolar GaN well between AlN barriers, supplied with electrons equally from both sides. The inputs are rough typical values or round choices: $L=3$ nm, $n=5\times10^{12}$ cm$^{-2}$, $m=m_z=0.20\,m_0$, $\epsilon_r=9.5$, $\Delta_0=0.25$ nm and $\Lambda=3$ nm.

The density is 0.05 nm$^{-2}$, so $k_F=\sqrt{2\pi(0.05)}=0.56$ nm$^{-1}$. The Fermi energy is 60 meV, far below the 0.63 eV gap to the second subband. With $E_1=0.209$ eV,

$$
V'=\frac{2E_1}{L}=\frac{2(0.209)}{3}=0.139\ \text{eV/nm}.
$$

Screening, with $q_s=0.80$ nm$^{-1}$, reduces $J$ from 1.80 to 0.425 nm$^4$. Equation (5) gives $\tau=191$ fs, and

$$
\mu=\frac{(1.602\times10^{-19})(191\times10^{-15})}{0.20(9.109\times10^{-31})}\ \text{m}^2/\text{Vs}
\simeq0.168\ \text{m}^2/\text{Vs}=1680\ \text{cm}^2/\text{Vs}.
$$

Without screening it would be $1680(0.425/1.80)\simeq397$ cm$^2$/Vs. With all other inputs fixed, the mobility is 148 cm$^2$/Vs at 2 nm and 9450 cm$^2$/Vs at 4 nm.

A separate test summed the golden rule over discrete momenta in a box 1000 nm wide, with a 1.5 meV energy broadening and wall slopes taken from the corrugated-well calculation. Its three mobilities agreed with (1) to within 0.02 %, and their fitted exponent was 5.9996.

## Where the exponent falls below six

**Finite barriers.** This is the largest single correction calculated for the 3 nm example. Let the barrier height be 2.0 eV and the barrier mass $m_b=0.30\,m_0$, both rough. The ground energy drops to 0.133 eV. The wave function decays in the barrier at the rate

$$
\kappa=\frac{\sqrt{2m_b(V_0-E)}}{\hbar}\simeq3.8\ \text{nm}^{-1}.
$$

Continuity of $\phi$ and of $\phi'/\text{mass}$ makes the inner wave extrapolate to zero approximately $d=m_b/(m_z\kappa)\simeq0.39$ nm beyond each wall. The well then behaves roughly as one of width $L+2d$. If $d$ is treated as constant, $\mu\propto(L+2d)^6$ and

$$
\frac{d\ln\mu}{d\ln L}\simeq\frac{6L}{L+2d}=\frac{18}{3.78}\simeq4.8,
$$

in agreement with the numerical 4.79. Only 1.3 % of the probability lies in the barriers, yet the mobility rises from 1680 to 6490 cm$^2$/Vs. A small penetration probability is therefore no evidence that the infinite-wall formula is accurate.

**Cloud thickness.** The sheet interaction is reduced by

$$
F(qL)=\int\!\!\int dz\,dz'\,\phi(z)^2\phi(z')^2e^{-q|z-z'|},
$$

so that $\epsilon=1+q_sF/q$. As $qL\to0$, $F\to1$ and the sixth power returns. Here $2k_FL\simeq3.4$, which is not small. Screening weakens, the mobility falls to 1150 cm$^2$/Vs, and the local exponent is 5.71.

**Displaced charge.** Moving a wall also stretches the electron cloud and changes its repulsion energy. For symmetric supply the donors exert no field in the well, so at the Hartree level only the repulsion between a probing electron and the cloud matters. At wavevector $q$ it is $e^2nF(qL)/(2\epsilon_0\epsilon_rq)$, and its derivative with respect to $L$ is $e^2nF'(qL)/(2\epsilon_0\epsilon_r)$ when both densities stretch. The two densities enter $F$ symmetrically, so stretching either one alone gives half of this. The stretched electron feels the uniform static cloud, which contributes at $q=0$; the rippled cloud contributes at $q$. Treating the response as a pure stretch gives the estimate

$$
V'\to V'+\frac{e^2n}{4\epsilon_0\epsilon_r}\left[-F'(0)-F'(qL)\right].
$$

Both terms are positive because $F$ decreases. This correction alone gives 1520 cm$^2$/Vs and an exponent of 5.72. Exchange, left out here, also depends on $L$ through $F$ and has the opposite sign. A rough estimate from the unscreened exchange energy at $k_F$ cancels about a third of the term and gives about 1580 cm$^2$/Vs.

With these three corrections together, the estimate is 3630 cm$^2$/Vs at 3 nm, and the local exponents are 3.94, 4.09 and 3.96 at 2, 3 and 4 nm. Barriers lower the exponent most in the thinnest well, while the other two corrections grow with width over this range. The combination remains an estimate: it uses the slow-roughness slope for finite barriers and infinite-well functions for the electrostatics. Finite-well functions give 3420 cm$^2$/Vs and exponents of 3.98, 4.14 and 4.01. Adding the rough exchange term gives about 3660 cm$^2$/Vs and an exponent near 4.3 at 3 nm.

**Other corrections and Born validity.** A nonparabolic band with $E(1+\alpha E)=E_1$ and $\alpha=0.19$ eV$^{-1}$ divides the slope by $\sqrt{1+4\alpha E_1}$ and multiplies the in-plane mass by the same factor. These factors hold at the subband edge. They cancel in $m^2V'^2$, so the mobility changes only because $q_s\propto m$ grows: 1680 becomes 1810 cm$^2$/Vs, or about 1840 cm$^2$/Vs with the factors taken at the Fermi energy. A 10 % heavier $m_z$ raises $\mu$ by 21 %. An inward step of one rms height shifts the energy 1.14 times as much as the linear formula predicts. Using the full local shift $E_1(L+\Delta)$ in the golden rule, for Gaussian-distributed heights, lowers the ideal mobility by 27, 12 and 7 % at 2, 3 and 4 nm. This effect raises the exponent, to about 6.3 at 3 nm, and turns the factor 64 between 4 and 2 nm into about 80. The product of $k_F$ and the transport mean free path is 35 at 3 nm but only 3 at 2 nm, where the Born result is doubtful.

## Use in a device model

At 300 K the ideal-well roughness mobility is 240, 2730 and 15 300 cm$^2$/Vs at 2, 3 and 4 nm. Suppose the other mechanisms give an $L$-independent $\mu_o=1500$ cm$^2$/Vs, a rough assumption, and use Matthiessen's rule, which is approximate here because the roughness lifetime depends on energy: $1/\mu_t=1/\mu+1/\mu_o$. Differentiation gives $d\mu_t/\mu_t^2=d\mu/\mu^2$, hence

$$
\frac{d\ln\mu_t}{d\ln L}=6\,\frac{\mu_t}{\mu}.
$$

The total mobilities are 207, 968 and 1370 cm$^2$/Vs, with exponents 5.2, 2.1 and 0.5. Adding the rates at each energy instead, with an energy-independent lifetime for the other mechanisms, gives 195, 874 and 1310 cm$^2$/Vs and exponents 4.9, 2.3 and 0.7. A measured total mobility should therefore not be scaled as $L^6$ unless roughness dominates it.

The example does not describe a GaN channel grown on a polar plane. Even a polarization field of 5 MV/cm, low for GaN between thick AlN barriers where about 10 MV/cm is expected, would change the potential energy by 1.5 eV across 3 nm, more than twice the 0.63 eV subband gap. The channel is then closer to a triangular well, and (1) should not be used. In the nonpolar well, the electrons' own field is 0.48 MV/cm at the edges and falls to zero at the centre. The potential energy therefore changes by less than $0.048\times1.5\simeq0.07$ eV between edge and centre, far below the subband gap. Of the corrections calculated here for the 3 nm well, finite barriers are the one to include first, since they alone change the mobility by a factor of 3.9.

For implementation, $J$ can be reused at every width if the sheet density, in-plane mass and roughness spectrum are fixed and screening is either absent or that of an ideal sheet; at finite temperature it must be tabulated against energy. With finite-thickness screening or displaced charge, recompute the whole scattering integral at each width.

## Computed values

```
Widths in all three-value lists: 2, 3, 4 nm
Sheet density: 5e+12 cm^-2
Mass; relative permittivity: 0.2, 9.5 (m0; 1)
Roughness rms; correlation length: 0.25, 3 nm
Fermi wavevector; screening wavevector: 0.5605, 0.7957 nm^-1
Fermi energy: 59.85 meV
Ground energy E1 at 3 nm: 0.2089 eV
Subband gap E2-E1 at 3 nm: 0.6267 eV
Slope V' at the three widths: 0.47, 0.1393, 0.05875 eV/nm
b = kF^2 Lambda^2/2: 1.414 
J unscreened; screened: 1.801, 0.4247 nm^4
Transport lifetime at 3 nm: 191.3 fs
Mobility at the three widths: 147.7, 1682, 9452 cm2/Vs
Unscreened mobility at 3 nm: 396.7 cm2/Vs
-- tests
Corrugated-wall splitting / formula: 0.999991, 0.999977, 1, 1 
Parallel-wall splitting / one-wall value: 2e-13 
Box-sum mobility: 147.7, 1682, 9450 cm2/Vs
Box-sum / formula: 1.0001, 0.99983, 0.99982 
Fitted exponent of box sums: 5.9996 
Polarizability at kF, 20 K / density of states: 1 
-- neglected effects
Barrier height; barrier mass: 2, 0.3 (eV; m0)
Finite-barrier E1 at 3 nm: 0.1333 eV
Probability in barriers at 3 nm: 1.34 %
Mobility at 3 nm with finite barriers: 6485 cm2/Vs
Exponents with finite barriers: 4.34, 4.79, 5.04 
Mobility at 3 nm with cloud thickness: 1145 cm2/Vs
Exponents with cloud thickness: 5.77, 5.71, 5.67 
Mobility at 3 nm with displaced charge: 1519 cm2/Vs
Exponents with displaced charge: 5.91, 5.72, 5.42 
Mobility at 3 nm with nonparabolicity: 1809 cm2/Vs
Exponents with nonparabolicity: 5.73, 5.86, 5.92 
Mobility at 3 nm with first three combined: 3630 cm2/Vs
Exponents with first three combined: 3.94, 4.09, 3.96 
Nonparabolicity parameter: 0.188 1/eV
Mobility factor for 10 % heavier mz: 1.21 
Inward rms step: exact / linear shift: 1.14 
kF times mean free path, three widths: 3.05, 34.8, 195 
Second-subband share of electrons at 300 K: 1.2e-10 
Roughness mobility at 300 K: 239.6, 2729, 1.533e+04 cm2/Vs
Assumed mobility from other scattering: 1500 cm2/Vs
Total mobility at 300 K: 206.6, 968, 1366 cm2/Vs
Exponent of total mobility at 300 K: 5.17, 2.13, 0.535 
Edge field from electrons: 0.476 MV/cm
Rough breakdown field: 3 MV/cm
Rough polar-plane field: 5 MV/cm
Its potential drop over 3 nm: 1.5 eV
```
